\section*{Ground-state shift from wave-vector-dependent screening}

\subsection*{1. Premises and conventions}

\begin{itemize}
\item A point charge $+Ze$ sits at the origin of a crystal and binds one electron of charge $-e$. For the double donor S$^+$ in Si, $Z=2$.
\item The crystal responds linearly and isotropically. Each Fourier component of the bare potential is divided by a static dielectric function $\epsilon(q)$; components with different wave vectors do not mix.
\item The electron belongs to one parabolic conduction-band minimum with isotropic mass $m^*$. Coupling to other minima is left out until Section 6.
\item Energies are measured from the band edge. The symbol $e^2$ stands for $q_e^2/4\pi\varepsilon_0$, with $q_e$ the elementary charge and $\varepsilon_0$ the vacuum permittivity. The static dielectric constant is $\epsilon_s>1$.
\item Fourier convention: $\tilde V(\mathbf q)=\int V(\mathbf r)\,e^{-i\mathbf q\cdot\mathbf r}\,d^3r$.
\end{itemize}

The screening model, with one inverse length $\kappa>0$, is
\begin{equation}
\frac1{\epsilon(q)}=\frac1{\epsilon_s}+\left(1-\frac1{\epsilon_s}\right)\frac{q^2}{q^2+\kappa^2}
=\frac{q^2+\kappa^2/\epsilon_s}{q^2+\kappa^2}.
\end{equation}
It gives $\epsilon(0)=\epsilon_s$ and $\epsilon(q\to\infty)=1$: full screening at long distance, none at short distance.

The envelope $F$ obeys
\begin{equation}
\left[-\frac{\hbar^2}{2m^*}\nabla^2+V(r)\right]F=EF .
\end{equation}

\subsection*{2. The potential in real space}

For $\mu>0$ the angular integration gives
\begin{equation}
\int\frac{e^{-\mu r}}{r}e^{-i\mathbf q\cdot\mathbf r}d^3r
=\frac{4\pi}{q}\int_0^\infty e^{-\mu r}\sin(qr)\,dr=\frac{4\pi}{q^2+\mu^2}.
\end{equation}
The limit $\mu\to0$ defines the transform of $1/r$ as $4\pi/q^2$. The bare potential energy $-Ze^2/r$ therefore becomes, after screening,
\begin{equation}
\tilde V(q)=-\frac{4\pi Ze^2}{q^2\epsilon(q)}
=-4\pi Ze^2\left[\frac{1}{\epsilon_sq^2}+\left(1-\frac1{\epsilon_s}\right)\frac1{q^2+\kappa^2}\right].
\end{equation}
The factor $q^2$ in the model has cancelled the Coulomb denominator in the second term. Both terms are now of the form (3), so
\begin{equation}
V(r)=-\frac{Ze^2}{\epsilon_sr}\left[1+(\epsilon_s-1)e^{-\kappa r}\right].
\end{equation}
For $\kappa r\to0$ the bracket tends to $\epsilon_s$ and the bare attraction returns. For $\kappa r\to\infty$ the bracket tends to 1.

Split $V=V_0+V_1$:
\begin{equation}
V_0=-\frac{Ze^2}{\epsilon_sr},\qquad
V_1=-\frac{Ze^2(\epsilon_s-1)}{\epsilon_s}\frac{e^{-\kappa r}}r .
\end{equation}

\subsection*{3. Unperturbed ground state}

Define the effective Bohr radius and Rydberg energy for unit charge:
\begin{equation}
a^*=\frac{\hbar^2\epsilon_s}{m^*e^2},\qquad
\mathrm{Ry}^*=\frac{e^2}{2\epsilon_sa^*}=\frac{\hbar^2}{2m^*a^{*2}} .
\end{equation}
With $\rho=r/a^*$, $\lambda=\kappa a^*$ and $E=\mathrm{Ry}^*\,\varepsilon$, the envelope equation reads
\begin{equation}
\left[-\nabla_\rho^2-\frac{2Z}{\rho}\left(1+(\epsilon_s-1)e^{-\lambda\rho}\right)\right]F=\varepsilon F .
\end{equation}
Drop the exponential term and insert $F=e^{-\beta\rho}$. Since
\begin{equation}
-\left(F''+\frac2\rho F'\right)=\left(-\beta^2+\frac{2\beta}\rho\right)F ,
\end{equation}
the $1/\rho$ terms cancel for $\beta=Z$, and $\varepsilon_0=-Z^2$. This solution has no node and is the ground state. Normalised in $r$,
\begin{equation}
F_0(r)=\sqrt{\frac{\alpha^3}{\pi}}\,e^{-\alpha r},\qquad
\alpha=\frac Z{a^*},\qquad E_0=-Z^2\,\mathrm{Ry}^* .
\end{equation}

\subsection*{4. First-order shift}

The ground state is nondegenerate within the one-valley problem, spin aside, and $V_1$ does not act on spin. The first-order shift is therefore the expectation value of $V_1$. The required average is
\begin{equation}
\left\langle\frac{e^{-\kappa r}}r\right\rangle
=4\alpha^3\int_0^\infty r\,e^{-(2\alpha+\kappa)r}dr=\frac{4\alpha^3}{(2\alpha+\kappa)^2}.
\end{equation}
Multiply by the prefactor of $V_1$ and use $e^2/\epsilon_s=2\,\mathrm{Ry}^*a^*$ and $\alpha=Z/a^*$:
\begin{equation}
\boxed{\;\Delta E_1=-\frac{8(\epsilon_s-1)Z^4}{(2Z+\kappa a^*)^2}\,\mathrm{Ry}^*\;}
\end{equation}
For $Z=1$ this is $-8(\epsilon_s-1)\mathrm{Ry}^*/(2+\kappa a^*)^2$.

\paragraph{Limit of large $\kappa a^*$.} The shift tends to $-8(\epsilon_s-1)Z^4\mathrm{Ry}^*/(\kappa a^*)^2$. This equals $|F_0(0)|^2\int V_1\,d^3r$, because $\int V_1\,d^3r=-4\pi Ze^2(1-1/\epsilon_s)/\kappa^2$ and $|F_0(0)|^2=Z^3/\pi a^{*3}$. The correction then acts as a contact potential.

\paragraph{Limit $\kappa a^*\to0$.} The shift tends to $-2(\epsilon_s-1)Z^2\mathrm{Ry}^*$. The full potential in this limit is $-Ze^2/r$, with ground-state energy $-\epsilon_s^2Z^2\mathrm{Ry}^*$. First order gives $-(2\epsilon_s-1)Z^2\mathrm{Ry}^*$, which is too high by
\begin{equation}
\left[\epsilon_s^2-(2\epsilon_s-1)\right]Z^2\mathrm{Ry}^*=(\epsilon_s-1)^2Z^2\mathrm{Ry}^* .
\end{equation}
The missing energy exceeds the magnitude of the first-order shift when $\epsilon_s>3$.

\paragraph{Dependence on charge.} Relative to the unperturbed binding,
\begin{equation}
\eta_Z=\frac{\Delta E_1}{E_0}=\frac{8(\epsilon_s-1)Z^2}{(2Z+\lambda)^2},\qquad
\frac{\eta_2}{\eta_1}=4\left(\frac{2+\lambda}{4+\lambda}\right)^2 .
\end{equation}
The ratio tends to 4 for large $\lambda$: doubling the charge halves the orbital radius and places more density where screening is incomplete.

\subsection*{5. A test of perturbation theory}

First order keeps the envelope frozen at $\beta=Z$. Release it by taking the normalised trial function $F_\beta\propto e^{-\beta\rho}$. The three parts of the energy are
\begin{equation}
\langle-\nabla_\rho^2\rangle=\beta^2,\qquad
\left\langle\frac1\rho\right\rangle=\beta,\qquad
\left\langle\frac{e^{-\lambda\rho}}\rho\right\rangle=\frac{4\beta^3}{(2\beta+\lambda)^2},
\end{equation}
and hence
\begin{equation}
\varepsilon(\beta)=\beta^2-2Z\beta-\frac{8Z(\epsilon_s-1)\beta^3}{(2\beta+\lambda)^2}.
\end{equation}
At $\beta=Z$ this is the energy through first order, $\varepsilon^{(1)}=-Z^2(1+\eta_Z)$. Its slope there is
\begin{equation}
\varepsilon'(Z)=-\frac{8(\epsilon_s-1)Z^3(2Z+3\lambda)}{(2Z+\lambda)^3}<0 ,
\end{equation}
so contraction of the orbital lowers the energy. Setting $\varepsilon'(\beta)=0$ gives the condition for the best exponent $\beta_*$:
\begin{equation}
\beta_*=Z\left[1+\frac{4(\epsilon_s-1)\beta_*^2(2\beta_*+3\lambda)}{(2\beta_*+\lambda)^3}\right].
\end{equation}

By the Rayleigh--Ritz principle the ground-state energy $\varepsilon$ of the model satisfies $\varepsilon\le\varepsilon(\beta_*)$. The energy missed by first order, measured in units of the first-order shift, is then bounded from below:
\begin{equation}
\frac{\varepsilon^{(1)}-\varepsilon}{Z^2\eta_Z}\;\ge\;
R_Z\equiv\frac{\varepsilon^{(1)}-\varepsilon(\beta_*)}{Z^2\eta_Z}.
\end{equation}
If $R_Z>1$, everything beyond first order outweighs the first-order term itself. This is the criterion of failure used below.

\paragraph{A tighter bound.} Expand $F=\sum_jc_jf_j$ with $f_j=e^{-b_j\rho}$, and write $s=b_j+b_k$. After removal of a common factor $4\pi$, the radial integrals give
\begin{align}
S_{jk}&=\frac2{s^3},\\
H_{jk}&=\frac{2b_jb_k}{s^3}-2Z\left[\frac1{s^2}+\frac{\epsilon_s-1}{(s+\lambda)^2}\right].
\end{align}
The kinetic part follows from $\int\nabla f_j\cdot\nabla f_k\,d^3\rho$. Stationarity of the energy with respect to the $c_j$ gives $Hc=\varepsilon Sc$. The lowest eigenvalue is again an upper bound. If one of the $b_j$ equals $\beta_*$, the bound cannot lie above $\varepsilon(\beta_*)$.

\subsection*{6. Intervalley element}

Let two minima at $\mathbf k_i$ and $\mathbf k_j$ have equal envelopes $F=\sqrt{\alpha^3/\pi}\,e^{-\alpha r}$, where $\alpha$ may now take any positive value. With $\mathbf Q=\mathbf k_j-\mathbf k_i$,
\begin{equation}
\psi_i^*\psi_j=|F|^2\,u_i^*u_j\,e^{i\mathbf Q\cdot\mathbf r},\qquad
u_i^*u_j=\sum_{\mathbf G}C_{\mathbf G}e^{i\mathbf G\cdot\mathbf r},
\end{equation}
because the product of the lattice-periodic Bloch factors is periodic. Keep the term $\mathbf G=0$ and call its coefficient $C$, the Bloch overlap factor. Each further term has the same form, with $|\mathbf Q+\mathbf G|$ in place of $Q$.

The transform (3), with $2\alpha$ added to the decay constants $0$ and $\kappa$ of the two parts of $V$, gives $\langle\psi_i|V|\psi_j\rangle=-C\,W$ with
\begin{equation}
W=4Ze^2\alpha^3\left[\frac{1/\epsilon_s}{Q^2+4\alpha^2}+\frac{1-1/\epsilon_s}{Q^2+(2\alpha+\kappa)^2}\right].
\end{equation}
For an extended envelope, $\alpha\to0$ at fixed $Q$ and $\kappa$, the bracket tends to $1/[\epsilon(Q)Q^2]$ by (4). With $|F(0)|^2=\alpha^3/\pi$,
\begin{equation}
\langle\psi_i|V|\psi_j\rangle\to-\frac{4\pi Ze^2|F(0)|^2}{\epsilon(Q)\,Q^2}\,C .
\end{equation}
The valley separation $Q$ selects the dielectric function at short wavelength, and the density at the donor sets the strength.

\subsection*{7. Illustration: S$^+$ in Si, $Z=2$}

\paragraph{Input.} The static dielectric constant is $\epsilon_s=$ 11.7 (300 K, compiled value, Ioffe Institute). The remaining parameters are assumed and define a model of the donor: isotropic mass $m^*=$ 0.3 $m_e$, screening parameter $\kappa=$ 15 nm$^{-1}$, and valley separation $Q=$ 20 nm$^{-1}$. The energies below belong to this model.

\paragraph{Scales.} These inputs give $a^*=$ 2.06 nm, $\mathrm{Ry}^*=$ 29.8 meV and $\lambda=\kappa a^*=$ 31.0. The table sets the double charge beside a single charge with the same parameters.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & $Z=1$ & $Z=2$\\
\hline
$-E_0$ (meV) & 29.8 & 119\\
$-\Delta E_1$ (meV) & 2.35 & 33.4\\
$-(E_0+\Delta E_1)$ (meV) & 32.2 & 153\\
$\eta_Z$ & 0.0788 & 0.280\\
$\beta_*$ & 1.15 & 6.56\\
$-\varepsilon(\beta_*)\,\mathrm{Ry}^*$ (meV) & 32.7 & 241\\
$R_Z$ & 0.208 & 2.64\\
\hline
\end{tabular}
\end{center}

\paragraph{Reading.} For $Z=2$ the shift is still smaller than the unperturbed binding, since $\eta_2<1$. That alone does not make first order reliable: $R_2>2$, so the energy missed is more than twice the shift computed. For $Z=1$ the one-exponential estimate gives $R_1<1/4$.

\paragraph{Six exponents.} For $Z=2$ take $b_j=2^{j-2}\beta_*$ with $j=0,\dots,5$. The lowest eigenvalue gives
\begin{equation}
E\le-E_b,\qquad E_b=\text{464 meV}.
\end{equation}
A second set, $b_j=(3/2)^j\beta_*/4$ with $j=0,\dots,8$, gives $E_b=$ 464 meV; the two sets agree within one percent.

\paragraph{Intervalley terms.} For $|C|=1$ the element $W$ is 16.2 meV with the unperturbed envelope, $\beta=2$. With the contracted envelope, $\beta=\beta_*$, it is 466 meV. The latter exceeds the one-valley binding $-\varepsilon(\beta_*)\mathrm{Ry}^*$. In a model with $|C|=1$ the contraction thus removes the ground for leaving out intervalley coupling, and $E_b$ remains a result of the one-valley problem.

\paragraph{Result.} In the one-valley model of S$^+$, first order gives a binding energy of 153 meV, while the six-exponent calculation gives 464 meV. The difference comes from contraction of the envelope into the region of incomplete screening.